# Response of a metastable-first oxide layer to changed conditions

## Question

A model amorphous memory-oxide layer crystallises at 800 K. It can form a metastable polymorph m or the stable polymorph s. All material parameters below are assumed values of this model.

| Parameter | Value |
|---|---|
| volume per formula unit, $v$, equal in both polymorphs | 0.035 nm³ |
| interfacial energy to the amorphous phase, $\sigma_s$ | 0.24 J/m² |
| interfacial energy to the amorphous phase, $\sigma_m$ | 0.18 J/m² |
| chemical potential difference $\delta=\mu_m-\mu_s$ | 0.06 eV |
| driving force $g=\mu_a-\mu_s$ in the base state | 0.20 eV |
| prefactor ratio $A_m/A_s$ in the base state | 1 |

Here $\mu_a$ is the chemical potential of the amorphous phase, and all chemical potentials are per formula unit. Predict the sign and then the size of the response when one condition is changed from the base state and the other parameters stay fixed:

- **(a)** the driving force $g$ is lowered to 0.16 eV;
- **(b)** the interfacial energy $\sigma_m$ is raised by 10 percent;
- **(c)** the prefactor $A_m$ is divided by 50. State also whether another choice of $g$ can then bring m first;
- **(d)** the growth rate $G$ of the m regions is doubled, and the number of s crystals born inside them is counted.

## Solution

### The criterion

Nuclei are spheres with isotropic interfacial energy and no strain energy. A nucleus of radius $r$ and driving force $\Delta\mu$ costs

$$\Delta G(r)=4\pi r^2\sigma-\frac{4\pi r^3}{3v}\Delta\mu .$$

The maximum lies at $r^*=2\sigma v/\Delta\mu$ and has the height

$$W^*=\frac{16\pi\sigma^3v^2}{3\,\Delta\mu^2}.$$

The driving forces are $\Delta\mu_s=g$ and $\Delta\mu_m=g-\delta$, with $g>\delta>0$. The steady nucleation rates per volume are $J_i=A_i\exp(-W_i^*/kT)$.

If the two phases nucleate as independent Poisson processes, the first nucleus is m with probability $J_m/(J_m+J_s)$. "First" here means that this probability exceeds one half, so the condition is $J_m>J_s$, or

$$\ln\frac{A_m}{A_s}>\frac{W_m^*-W_s^*}{kT}.$$

With $q=g/\delta$, $\rho=\sigma_m/\sigma_s<1$ and $K=16\pi\sigma_s^3v^2/(3\delta^2kT)$, the right-hand side becomes

$$D(q)=K\left[\frac{\rho^3}{(q-1)^2}-\frac{1}{q^2}\right],\qquad \frac{J_m}{J_s}=\frac{A_m}{A_s}\,e^{-D(q)} .$$

For equal prefactors the order changes where $D=0$. This gives $(q-1)/q=\rho^{3/2}$, hence

$$g_c=\frac{\delta}{1-\rho^{3/2}},$$

and m comes first for $g>g_c$. Defining the supersaturation as $S=\exp(g/kT)$ turns this into a crossover supersaturation $S_c=\exp(g_c/kT)$.

**Base state.** The barriers are $W_m^*$ = 21.5 $kT$ and $W_s^*$ = 25.0 $kT$. The crossover is at $g_c$ = 0.171 eV, or $S_c$ = 12.0. The base driving force lies above it, and $J_m/J_s$ = 32.4. The first nucleus is m with probability 0.970.

### (a) Lower driving force

**Reasoning.** Both barriers rise. The fixed amount $\delta$ is a larger share of a smaller $g$, so the driving force for m shrinks by the larger factor. The ratio

$$\frac{W_m^*}{W_s^*}=\rho^3\left(\frac{g}{g-\delta}\right)^2$$

therefore rises. With equal prefactors, $J_m/J_s$ is above 1 while the barrier ratio is below 1, and below 1 once the barrier ratio exceeds 1. Lowering $g$ from above $g_c$ to below it therefore reduces $J_m/J_s$ and reverses the order.

**Calculation.** The new value of $g$, 0.16 eV, is below $g_c$. The barrier ratio rises from 0.861 to 1.08, and $J_m/J_s$ falls from 32.4 to 0.0438. The stable phase now comes first.

### (b) Higher interfacial energy of m

**Reasoning.** The barrier $W_m^*$ grows as $\sigma_m^3$, while $W_s^*$ does not change. Hence $J_m/J_s$ falls. Since $\rho$ rises, $g_c$ rises as well, so m needs a stronger driving force to come first.

**Calculation.** The barrier $W_m^*$ is multiplied by 1.33 and becomes 28.7 $kT$. The crossover moves from 0.171 eV to 0.239 eV, above the base driving force. The rate ratio becomes $J_m/J_s$ = 0.0260, and s comes first.

### (c) Smaller prefactor of m

**Reasoning.** The barriers stay as they are, so $J_m/J_s$ is divided by the same factor as $A_m$. The order reverses if this factor exceeds the base ratio.

A different $g$ helps if it makes $D$ sufficiently negative. The derivative is

$$D'(q)=-2K\left[\frac{\rho^3}{(q-1)^3}-\frac1{q^3}\right].$$

It vanishes at $(q-1)/q=\rho$, that is, at $q=1/(1-\rho)$. It is negative below this point and positive above it. Thus $D$ falls from $+\infty$ at $q\to1$ to a minimum, then rises towards zero. Inserting the position of the minimum gives

$$D_{\min}=-K(1-\rho)^3=-\frac{16\pi v^2(\sigma_s-\sigma_m)^3}{3\delta^2kT}.$$

For $A_m<A_s$, phase m can come first if and only if $\ln(A_s/A_m)<-D_{\min}$. The allowed driving forces then form a window with a lower and an upper edge. Too strong a driving force also favours s, because both barriers become small and the prefactors decide.

**Calculation.** At the base driving force $J_m/J_s$ = 0.648, so s comes first. Here $\ln(A_s/A_m)$ = 3.91 and $-D_{\min}$ = 4.34, so a window exists. Solving $D(q)=\ln(A_m/A_s)$ numerically gives its edges:

$g$ from 0.210 eV to 0.291 eV.

The base value lies below the lower edge. Raising $g$ into the window brings m first again. The largest rate ratio occurs at $g$ = 0.240 eV and equals 1.54.

### (d) Faster growth of the precursor regions

Take m regions that form at the constant rate $J_1$ per layer volume. They start with zero radius and grow as spheres at the constant radial rate $G$. Inside them s crystals nucleate at the constant rate $j_2$ per precursor volume. The early stage is defined by neglecting overlap of the spheres, loss of amorphous volume and loss of precursor volume to s. The layer surfaces are also left out.

**Reasoning.** At each instant the precursor volume scales as $G^3$. The rate of new s crystals follows this volume, so doubling $G$ raises their number by $2^3=8$.

**Calculation.** The precursor volume per layer volume at time $t'$ is

$$X(t')=\int_0^{t'}J_1\frac{4\pi}{3}G^3(t'-\tau)^3\,d\tau=\frac{\pi}{3}J_1G^3t'^4 .$$

Integrating $j_2X$ over time gives the number of s crystals per layer volume:

$$N(t)=\int_0^t j_2X(t')\,dt'=\frac{\pi}{15}J_1j_2G^3t^5 .$$

Use the assumed values $J_1$ = 2 × 10¹⁴ cm⁻³ s⁻¹, $j_2$ = 10¹⁵ cm⁻³ s⁻¹ and initial $G$ = 0.1 nm/s. After an anneal of 60 s, $N$ rises from 3.26 × 10¹³ cm⁻³ to 2.61 × 10¹⁴ cm⁻³. The precursor volume fraction $X$ rises from 0.00271 to 0.0217.

To reach the original number at doubled $G$, the product $G^3t^5$ must stay fixed. The time is multiplied by $2^{-3/5}$ and falls from 60 s to 39.6 s.

## Results

| Change | Response | Before | After |
|---|---|---|---|
| (a) lower $g$ | $J_m/J_s$ falls, s first | 32.4 | 0.0438 |
| (b) higher $\sigma_m$ | $J_m/J_s$ falls, s first | 32.4 | 0.0260 |
| (c) smaller $A_m$ | $J_m/J_s$ falls, s first | 32.4 | 0.648 |
| (d) doubled $G$ | $N$ rises eightfold, in cm⁻³ | 3.26 × 10¹³ | 2.61 × 10¹⁴ |